# Thermal relaxation added by hand to a high-temperature Redfield equation: a program that tests the result

```python
"""Relaxation toward equilibrium in a pair of equivalent protons.

Result under test: replacing rho by rho - rho_eq in a high-temperature
Redfield equation ("repaired" equation) is right only near the fully mixed
state. From a pure singlet it gives negative populations or a wrong
magnetization; a Lindblad generator with detailed balance does not.

Symbols: H0 = -hbar*omega0*Iz, x = hbar*omega0/(kB*T), tau = correlation time,
b = dipolar coupling (rad/s), B = rms random field per component (rad/s),
J(w) = tau/(1+(w*tau)^2), P = p(T+) - p(T-), T_S = singlet lifetime.
Superoperators act on row-major vectorized density matrices.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(7)

# ---------- spin operators ----------
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
one2, one4 = np.eye(2), np.eye(4)
spin1 = [np.kron(s, one2) for s in (sx, sy, sz)]
spin2 = [np.kron(one2, s) for s in (sx, sy, sz)]
Iz = spin1[2] + spin2[2]
dot12 = sum(p @ q for p, q in zip(spin1, spin2))
up1, up2 = spin1[0] + 1j * spin1[1], spin2[0] + 1j * spin2[1]
dn1, dn2 = up1.conj().T, up2.conj().T
z1, z2 = spin1[2], spin2[2]
tensor2 = {0: (3 * z1 @ z2 - dot12) / np.sqrt(6),
           1: -(up1 @ z2 + z1 @ up2) / 2, -1: (dn1 @ z2 + z1 @ dn2) / 2,
           2: up1 @ up2 / 2, -2: dn1 @ dn2 / 2}
r2 = np.sqrt(0.5)
states = {"S": np.array([0, r2, -r2, 0]), "T0": np.array([0, r2, r2, 0]),
          "T+": np.array([1.0, 0, 0, 0]), "T-": np.array([0, 0, 0, 1.0])}
singlet = np.outer(states["S"], states["S"]).astype(complex)

# ---------- model parameters ----------
distance, field0, temperature, tau = 0.2e-9, 10.0, 300.0, 20e-12
B_model = 1.5e4
gamma = const.physical_constants["proton gyromag. ratio"][0]
omega0 = gamma * field0
b = -const.mu_0 * gamma**2 * const.hbar / (4 * np.pi * distance**3)
x = const.hbar * omega0 / (const.k * temperature)


def J(w):
    return tau / (1 + (w * tau)**2)


def lindblad(jumps):
    """Superoperator for a list of (rate, jump operator)."""
    total = 0
    for rate, A in jumps:
        n = np.eye(len(A))
        AA = A.conj().T @ A
        total = total + rate * (np.kron(A, A.conj())
                                - 0.5 * np.kron(AA, n) - 0.5 * np.kron(n, AA.T))
    return total


def symmetric_factor(y):
    return np.exp(y / 2)


def generator(xval, bval, Bval, factor=symmetric_factor):
    jumps = [(2 * 1.2 * bval**2 * J(m * omega0) * factor(xval * m), A)
             for m, A in tensor2.items()]
    for z, up, dn in ((z1, up1, dn1), (z2, up2, dn2)):
        for m, A in ((0, z), (1, up * r2), (-1, dn * r2)):
            jumps.append((2 * Bval**2 * J(m * omega0) * factor(xval * m), A))
    return lindblad(jumps)


def gibbs(xval):
    w = np.exp(xval * np.diag(Iz).real)
    return np.diag(w / w.sum()).astype(complex)


def evolve(L, rho, t):
    return (expm(L * t) @ rho.reshape(-1)).reshape(rho.shape)


def repaired(G, rho, rho_eq, t):
    return rho_eq + evolve(G, rho - rho_eq, t)


def pop(rho, name):
    v = states[name]
    return (v @ rho @ v).real


def polar(rho):
    return pop(rho, "T+") - pop(rho, "T-")


def lowest(rho):
    return np.linalg.eigvalsh((rho + rho.conj().T) / 2)[0]


def random_pure():
    v = rng.normal(size=4) + 1j * rng.normal(size=4)
    v /= np.linalg.norm(v)
    return np.outer(v, v.conj())


# ---------- Redfield generator from its definition ----------
def comm(A):
    return np.kron(A, one4) - np.kron(one4, A.T)


def dipolar_hamiltonian(n, coupling):
    a1 = sum(c * s for c, s in zip(n, spin1))
    a2 = sum(c * s for c, s in zip(n, spin2))
    return coupling * (3 * a1 @ a2 - dot12)


samples = []
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(5)
for c, w in zip(cos_nodes, cos_weights):
    for phi in 2 * np.pi * np.arange(8) / 8:
        s = np.sqrt(1 - c * c)
        n = (s * np.cos(phi), s * np.sin(phi), c)
        samples.append((w / 16, dipolar_hamiltonian(n, b)))
samples += [(1.0, B_model * s) for s in spin1 + spin2]
lag_nodes, lag_weights = np.polynomial.laguerre.laggauss(40)
energies = -omega0 * np.diag(Iz).real
direct = np.zeros((16, 16), complex)
for w, H in samples:
    averaged = np.zeros((4, 4), complex)
    for s, ws in zip(lag_nodes, lag_weights):
        phase = np.exp(-1j * energies * s * tau)
        averaged += ws * tau * phase[:, None] * H * phase.conj()[None, :]
    direct -= w * comm(H) @ comm(averaged)
G = generator(0, b, B_model)
G_dip = generator(0, b, 0)
# the imaginary part holds only the small frequency shifts
redfield_error = np.abs(direct.real - G).max() / np.abs(G).max()
assert redfield_error < 1e-9
assert np.abs(G @ one4.reshape(-1)).max() < 1e-12

# ---------- relaxation times ----------
R1d = 0.3 * b**2 * (J(omega0) + 4 * J(2 * omega0))
R1r = 2 * B_model**2 * J(omega0)
R1 = R1d + R1r
RS = 4 / 3 * B_model**2 * (J(0) + 2 * J(omega0))
assert np.allclose(direct.real @ Iz.reshape(-1), -R1 * Iz.reshape(-1),
                   atol=1e-9)
s_test = evolve(G, singlet, 1 / RS)
assert abs((pop(s_test, "S") - 0.25) / 0.75 - np.exp(-1)) < 1e-3

# ---------- KMS relation for an arbitrary finite lattice ----------
def random_hermitian(n):
    M = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (M + M.conj().T) / 2


H_lat, F_lat, beta_lat = random_hermitian(6), random_hermitian(6), 0.7
rho_lat = expm(-beta_lat * H_lat)
rho_lat /= np.trace(rho_lat)


def lattice_corr(t):
    return np.trace(rho_lat @ expm(1j * H_lat * t) @ F_lat
                    @ expm(-1j * H_lat * t) @ F_lat)


assert abs(lattice_corr(0.9 - 1j * beta_lat) - lattice_corr(-0.9)) < 1e-9

# ---------- thermalized generator: stationarity, positivity ----------
for xv in (x, 1.0):
    L = generator(xv, b, B_model)
    assert np.abs(L @ gibbs(xv).reshape(-1)).max() < 1e-12
    assert np.abs(evolve(L, singlet, 40 / RS) - gibbs(xv)).max() < 1e-9


def choi_lowest(M):
    C = M.reshape(4, 4, 4, 4).transpose(0, 2, 1, 3).reshape(16, 16)
    return np.linalg.eigvalsh((C + C.conj().T) / 2)[0]


L_big = generator(1.0, b, B_model)
eq_big = gibbs(1.0)
t_choi = 1 / R1
choi_thermal = choi_lowest(expm(L_big * t_choi))
prop = expm(G * t_choi)
shift = eq_big.reshape(-1) - prop @ eq_big.reshape(-1)
choi_repaired = choi_lowest(prop + np.outer(shift, one4.reshape(-1)))
choi_redfield = choi_lowest(prop)
assert choi_thermal > -1e-12 and choi_redfield > -1e-12
assert choi_repaired < -1e-3
for _ in range(20):
    rho = random_pure()
    assert min(lowest(evolve(L_big, rho, t)) for t in (0.1, 1, 10)) > -1e-12

# ---------- first-order structure of the thermal correction ----------
h = 1e-3
L1 = (generator(h, b, B_model) - generator(-h, b, B_model)) / (2 * h)
mixed = one4.reshape(-1) / 4
assert np.allclose(-G @ (Iz.reshape(-1) / 4), L1 @ mixed, atol=1e-6)
xs = 1e-3
rho = random_pure().reshape(-1)
gap = generator(xs, b, B_model) @ rho - G @ (rho - gibbs(xs).reshape(-1))
predicted = xs * L1 @ (rho - mixed)
assert np.linalg.norm(gap - predicted) < 1e-2 * np.linalg.norm(predicted)
other = generator(xs, b, B_model, lambda y: 2 / (1 + np.exp(-y)))
assert np.abs(other - generator(xs, b, B_model)).max() < xs**2 * np.abs(G).max()

# ---------- one spin-1/2: inhomogeneous form exact, but rate times cosh(x/2) ----------
raise1 = (sx + 1j * sy) * r2
k1 = 2 * B_model**2 * J(omega0)
L_one = lindblad([(2 * B_model**2 * J(0), sz), (k1 * np.exp(0.5), raise1),
                  (k1 * np.exp(-0.5), raise1.conj().T)])
for p_up in (0.0, 0.3, 1.0):
    out = evolve(L_one, np.diag([p_up, 1 - p_up]).astype(complex), 50.0)
    P_inf = np.tanh(0.5)
    law = P_inf + (2 * p_up - 1 - P_inf) * np.exp(-k1 * np.cosh(0.5) * 50)
    assert abs((out[0, 0] - out[1, 1]).real - law) < 1e-10

# ---------- singlet is untouched by any lattice through dipolar coupling ----
n_or = 4
H_full = np.kron(-Iz, np.eye(n_or)) + np.kron(one4, random_hermitian(n_or))
for k in range(n_or):
    n = rng.normal(size=3)
    site = np.zeros((n_or, n_or))
    site[k, k] = 1
    H_full = H_full + np.kron(dipolar_hamiltonian(n / np.linalg.norm(n), 1.0), site)
U = expm(-1j * H_full * 3.0)


def reduced(rho_spin):
    full = U @ np.kron(rho_spin, np.eye(n_or) / n_or) @ U.conj().T
    return np.einsum("iaja->ij", full.reshape(4, n_or, 4, n_or))


kept_S = pop(reduced(singlet), "S")
kept_T0 = pop(reduced(np.outer(states["T0"], states["T0"])), "T0")
assert abs(kept_S - 1) < 1e-10 and kept_T0 < 0.99

# ---------- dipolar mechanism alone, start in the singlet ----------
eq = gibbs(x)
P_eq = polar(eq)
assert abs(P_eq / np.tanh(x / 2) - 1) < 1e-9
dip_rows = []
for mult in (0.5, 1, 3, 10):
    t = mult / R1d
    p_minus = pop(repaired(G_dip, singlet, eq, t), "T-")
    assert abs(p_minus / (-x / 4 * (1 - np.exp(-mult))) - 1) < 1e-3
    thermal = evolve(generator(x, b, 0), singlet, t)
    assert np.abs(thermal - singlet).max() < 1e-12
    dip_rows.append((mult, p_minus))


def limit_minus(xv):
    return ((np.exp(-xv) - (np.exp(xv) + 1 + np.exp(-xv)) / 3)
            / (2 + 2 * np.cosh(xv)))


big_minus = pop(repaired(G_dip, singlet, eq_big, 60 / R1d), "T-")
assert abs(big_minus - limit_minus(1.0)) < 1e-9

# ---------- threshold for negative populations ----------
def initial_slope(Bval):
    rate = generator(0, b, Bval) @ (singlet - eq).reshape(-1)
    return pop(rate.reshape(4, 4), "T-")


B_crit = brentq(initial_slope, 10.0, 1e4)
leak_crit = B_crit**2 * J(omega0)
R1_crit = R1d + 2 * leak_crit
TS_crit = 1 / (4 / 3 * B_crit**2 * (J(0) + 2 * J(omega0)))
assert abs(leak_crit / (x * R1_crit / 4) - 1) < 1e-3
assert abs(TS_crit * R1_crit * 0 + TS_crit / (1 / (x * R1_crit)) - 1) < 3e-3

# ---------- both mechanisms, start in the singlet ----------
L_th = generator(x, b, B_model)
mag_rows = []
for label, t in (("1 T1", 1 / R1), ("3 T1", 3 / R1), ("5 T1", 5 / R1),
                 ("1 T_S", 1 / RS), ("3 T_S", 3 / RS)):
    by_hand = repaired(G, singlet, eq, t)
    thermal = evolve(L_th, singlet, t)
    law = (1 - np.exp(-R1 * t)
           - R1d * (np.exp(-RS * t) - np.exp(-R1 * t)) / (R1 - RS))
    assert abs(polar(thermal) / P_eq - law) < 2e-3
    assert abs(polar(by_hand) / P_eq - (1 - np.exp(-R1 * t))) < 1e-6
    assert lowest(by_hand) > 0 and lowest(thermal) > 0
    mag_rows.append((label, t, pop(thermal, "S"), polar(by_hand) / P_eq,
                     polar(thermal) / P_eq, law))

# ---------- control: weakly polarized inverted state ----------
inverted = gibbs(-x)
control = max(np.abs(repaired(G, inverted, eq, t)
                     - evolve(L_th, inverted, t)).max() / P_eq
              for t in np.array([0.3, 1, 3]) / R1)
assert control < 2 * x

# ---------- output ----------
print(f"proton separation = {distance*1e9:.2f} nm")
print(f"field = {field0:.1f} T, temperature = {temperature:.0f} K")
print(f"correlation time tau = {tau*1e12:.1f} ps")
print(f"omega0/2pi = {omega0/(2*np.pi)/1e6:.2f} MHz")
print(f"omega0*tau = {omega0*tau:.4f}")
print(f"x = hbar omega0/kT = {x:.4e}")
print(f"dipolar coupling b = {b:.4e} rad/s")
print(f"b/2pi = {b/(2*np.pi)/1e3:.3f} kHz")
print(f"random field B = {B_model:.2e} rad/s")
print(f"equilibrium P_eq = {P_eq:.4e}")
print(f"T1d (dipolar only) = {1/R1d:.3f} s")
print(f"T1r (random fields only) = {1/R1r:.2f} s")
print(f"T1 (both) = {1/R1:.3f} s")
print(f"T_S (singlet lifetime) = {1/RS:.2f} s")
print(f"Redfield generator, relative error = {redfield_error:.1e}")
print("Explicit lattice, dipolar coupling, population kept:")
print(f"  singlet {kept_S:.6f}, T0 {kept_T0:.6f}")
print("Dipolar only, repaired equation, start in singlet:")
for mult, p_minus in dip_rows:
    print(f"  t = {mult:4.1f} T1d: p(T-) = {p_minus:.4e}")
print(f"  limit of p(T-) at this x = {limit_minus(x):.4e}")
print(f"  limit of p(T-) at x = 1 = {big_minus:.4f}")
print("Threshold for immediately negative p(T-):")
print(f"  B = {B_crit:.1f} rad/s")
print(f"  leak rate S to T- = {leak_crit:.3e} 1/s")
print(f"  T_S = {TS_crit:.3e} s = {TS_crit/3600:.2f} h")
print(f"  estimate T1/x = {1/(x*R1_crit):.3e} s")
print("Both mechanisms, P/P_eq from singlet:")
print("  time, t/s, p_S, repaired, Lindblad, closed formula")
for label, t, ps, hand, th, law in mag_rows:
    print(f"  {label}: {t:.2f} {ps:.4f} {hand:.4f} {th:.4f} {law:.4f}")
print(f"Inverted control, max error / P_eq = {control:.2e}")
print("Lowest Choi eigenvalue at x = 1, t = T1:")
print(f"  repaired {choi_repaired:.4f}")
print(f"  Lindblad {choi_thermal:.2e}")
print(f"  bare Redfield {choi_redfield:.2e}")
print("all tests passed")
```

Running it gives:

```
proton separation = 0.20 nm
field = 10.0 T, temperature = 300 K
correlation time tau = 20.0 ps
omega0/2pi = 425.77 MHz
omega0*tau = 0.0535
x = hbar omega0/kT = 6.8113e-05
dipolar coupling b = -9.4342e+04 rad/s
b/2pi = -15.015 kHz
random field B = 1.50e+04 rad/s
equilibrium P_eq = 3.4057e-05
T1d (dipolar only) = 3.782 s
T1r (random fields only) = 111.43 s
T1 (both) = 3.657 s
T_S (singlet lifetime) = 55.66 s
Redfield generator, relative error = 1.1e-15
Explicit lattice, dipolar coupling, population kept:
  singlet 1.000000, T0 0.531487
Dipolar only, repaired equation, start in singlet:
  t =  0.5 T1d: p(T-) = -6.7001e-06
  t =  1.0 T1d: p(T-) = -1.0764e-05
  t =  3.0 T1d: p(T-) = -1.6180e-05
  t = 10.0 T1d: p(T-) = -1.7027e-05
  limit of p(T-) at this x = -1.7028e-05
  limit of p(T-) at x = 1 = -0.1955
Threshold for immediately negative p(T-):
  B = 475.2 rad/s
  leak rate S to T- = 4.503e-06 1/s
  T_S = 5.546e+04 s = 15.41 h
  estimate T1/x = 5.552e+04 s
Both mechanisms, P/P_eq from singlet:
  time, t/s, p_S, repaired, Lindblad, closed formula
  1 T1: 3.66 0.9523 0.6321 0.0436 0.0436
  3 T1: 10.97 0.8658 0.9502 0.1517 0.1518
  5 T1: 18.29 0.7900 0.9933 0.2549 0.2549
  1 T_S: 55.66 0.5259 1.0000 0.6191 0.6192
  3 T_S: 166.98 0.2873 1.0000 0.9485 0.9485
Inverted control, max error / P_eq = 3.48e-06
Lowest Choi eigenvalue at x = 1, t = T1:
  repaired -0.1130
  Lindblad 2.52e-03
  bare Redfield 4.58e-03
all tests passed
```
